# Silicon-carbide polytypes as an Ising chain with third-neighbour couplings: a numerical check

```python
"""
Result under test: the energy per bilayer of a SiC stacking is
    E = E0 - J1*c1 - J2*c2 - J3*c3 - K*k
where spin s_i = +1 for a cyclic step A->B->C->A and -1 otherwise,
c_n = mean of s_i*s_(i+n), k = mean of four consecutive spins' product.
J1, J2, J3 are pair couplings; K is the four-spin coupling (zero in the
simple model). D(X) denotes E(X) - E(3C), always per bilayer (SiC pair).
The independent road is a sum of central pair energies between atoms placed
in three dimensions, for bilayers at most four apart, with arbitrary model
strengths (not a model of bonding).
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy.constants import physical_constants

LETTERS = {"2H": "AB", "3C": "ABC", "4H": "ABCB", "6H": "ABCACB"}


def spins_from_letters(text):
    pos = ["ABC".index(ch) for ch in text]
    steps = [(pos[(i + 1) % len(pos)] - pos[i]) % 3 for i in range(len(pos))]
    assert 0 not in steps
    return tuple(1 if step == 1 else -1 for step in steps)


def positions_from_spins(spins):
    """Lateral positions 0, 1, 2 over a period that closes on itself."""
    full = list(spins) * (1 if sum(spins) % 3 == 0 else 3)
    pos = [0]
    for s in full:
        pos.append((pos[-1] + s) % 3)
    assert pos[-1] == pos[0]
    return pos[:-1]


def correlations(spins):
    s = np.array(spins)
    r1, r2, r3 = np.roll(s, -1), np.roll(s, -2), np.roll(s, -3)
    return np.array([np.mean(s * r1), np.mean(s * r2), np.mean(s * r3),
                     np.mean(s * r1 * r2 * r3)])


def ising_energy(spins, couplings):
    """Energy relative to E0; couplings = (J1, J2, J3, K)."""
    return -float(np.dot(couplings, correlations(spins)))


SPINS = {name: spins_from_letters(text) for name, text in LETTERS.items()}
SPINS["15R"] = (1, 1, 1, -1, -1)
SPINS["9R"] = (1, 1, -1)


def differences(energy_function):
    ref = energy_function(SPINS["3C"])
    return {name: energy_function(s) - ref for name, s in SPINS.items()}


def invert_pairs(d):
    """Couplings from three energy differences when K is taken as zero."""
    return np.array([d["2H"] / 2 + d["4H"] / 2 - 3 * d["6H"] / 4,
                     d["4H"] / 2 - d["2H"] / 4,
                     3 * d["6H"] / 4 - d["4H"] / 2])


def quartet_from_differences(d):
    return 3 * d["9R"] / 8 + 3 * d["6H"] / 8 - d["4H"] / 2 - d["2H"] / 8


# ---- Atoms in three dimensions: in-plane lattice constant is 1 ----
SPACING = np.sqrt(2 / 3)          # distance between successive bilayers
BOND = 0.75 * SPACING             # height of C above Si in one bilayer
CUTOFF = 6.0
n1, n2 = np.meshgrid(np.arange(-12, 13), np.arange(-12, 13))
LATTICE_X = n1 + 0.5 * n2
LATTICE_Y = np.sqrt(3) / 2 * n2
ATOMS = (("Si", 0.0), ("C", BOND))
STRENGTH = {("Si", "Si"): 1.0, ("C", "C"): 0.6,
            ("Si", "C"): -0.8, ("C", "Si"): -0.8}


@lru_cache(maxsize=None)
def bilayer_interaction(pos_low, pos_high, separation):
    """Energy of one lower SiC pair with the whole upper bilayer."""
    shift = pos_high - pos_low
    x = LATTICE_X + shift * 0.5
    y = LATTICE_Y + shift * np.sqrt(3) / 6
    total = 0.0
    for low, z_low in ATOMS:
        for high, z_high in ATOMS:
            z = separation * SPACING + z_high - z_low
            r = np.sqrt(x**2 + y**2 + z**2)
            taper = np.where(r < CUTOFF, (1 - (r / CUTOFF)**2)**2, 0.0)
            total += STRENGTH[low, high] * np.sum(
                np.cos(10 * r) / r**3 * taper)
    return float(total)


def atomistic_energy(spins):
    pos = positions_from_spins(spins)
    n = len(pos)
    return sum(bilayer_interaction(pos[i], pos[(i + m) % n], m)
               for i in range(n) for m in range(1, 5)) / n


atom_d = differences(atomistic_energy)
pair_fit = invert_pairs(atom_d)
K_atom = quartet_from_differences(atom_d)
atom_J = np.array([pair_fit[0] + K_atom, pair_fit[1],
                   pair_fit[2] - K_atom, K_atom])
E0_atom = atomistic_energy(SPINS["3C"]) + atom_J.sum()

# Five energies must predict every other stacking of short spin period.
max_error = 0.0
tested = 0
for period in range(1, 9):
    for spins in product((1, -1), repeat=period):
        predicted = E0_atom + ising_energy(spins, atom_J)
        max_error = max(max_error, abs(predicted - atomistic_energy(spins)))
        tested += 1
assert max_error < 1e-9

# Couplings from equal-letter minus unequal-letter interactions.
W = {m: bilayer_interaction(0, 0, m) - bilayer_interaction(0, 1, m)
     for m in (2, 3, 4)}
from_W = np.array([W[2] / 2 - W[3] / 2 + 3 * W[4] / 8,
                   (W[4] - W[3]) / 4, W[4] / 8, -3 * W[4] / 8])
assert np.allclose(from_W, atom_J, atol=1e-9, rtol=0)
assert abs(atom_J[2]) > 1e-5      # the far coupling is really exercised

# Once 4H and 6H are known, 15R adds nothing about K; 9R reveals the
# error of leaving K out.
assert abs(atom_d["15R"] - (2 * atom_d["4H"] + 3 * atom_d["6H"]) / 5) < 1e-9
naive_9R = 4 * (pair_fit[0] + pair_fit[1]) / 3
assert abs(atom_d["9R"] - naive_9R - 8 * K_atom / 3) < 1e-9

# ---- Closed energies and stability conditions, for random couplings ----
rng = np.random.default_rng(7)
winners = {"2H": 0, "3C": 0, "4H": 0, "6H": 0}
for _ in range(3000):
    J1, J2, J3 = rng.uniform(-1, 1, 3)
    explicit = {p: ising_energy(SPINS[p], (J1, J2, J3, 0)) for p in LETTERS}
    closed = {"3C": -J1 - J2 - J3, "2H": J1 - J2 + J3, "4H": J2,
              "6H": -J1 / 3 + J2 / 3 + J3}
    assert all(abs(explicit[p] - closed[p]) < 1e-12 for p in LETTERS)
    lowest = min(explicit, key=explicit.get)
    winners[lowest] += 1
    a = J1 + 2 * J2
    assert (lowest == "6H") == (3 * J3 < a < -3 * J3 and J1 > J2)
    assert (lowest == "4H") == (a < -J3 and a < 3 * J3 and 2 * J2 < J1 + J3)
assert min(winners.values()) > 0

# Degeneracy when J3 = 0 and J1 + 2*J2 = 0.
degenerate = [ising_energy(SPINS[p], (2, -1, 0, 0)) for p in ("3C", "4H", "6H")]
assert np.ptp(degenerate) < 1e-12

# ---- Worked example: chosen round couplings in meV per SiC pair ----
J = np.array([5.0, -3.0, -0.5, 0.0])
energy = {name: ising_energy(s, J) for name, s in SPINS.items()}
d = differences(lambda s: ising_energy(s, J))
recovered = invert_pairs(d)
assert np.allclose(recovered, J[:3], atol=1e-12)

# Ground state over all stackings: short cycles must suffice.
search = {}
for period in range(1, 13):
    for spins in product((1, -1), repeat=period):
        search[spins] = ising_energy(spins, J)
short_min = min(e for s, e in search.items() if len(s) <= 8)
long_min = min(search.values())
assert abs(short_min - long_min) < 1e-12
minimizers = {s for s, e in search.items()
              if len(s) <= 8 and e < short_min + 1e-10}
six = SPINS["6H"]
assert minimizers == {six[i:] + six[:i] for i in range(6)}

# A second coupling set that the four polytypes cannot distinguish.
delta = 0.25
J_alt = J + delta * np.array([1, 0, -1, 1])
d_alt = differences(lambda s: ising_energy(s, J_alt))
assert all(abs(d_alt[p] - d[p]) < 1e-12 for p in ("2H", "4H", "6H", "15R"))
assert abs(d_alt["9R"] - d["9R"] - 8 * delta / 3) < 1e-12
assert abs(quartet_from_differences(d_alt) - J_alt[3]) < 1e-12

hartree_meV = 1000 * physical_constants["Hartree energy in eV"][0]
print("Spin averages c1, c2, c3, k (dimensionless)")
for name in ("3C", "2H", "4H", "6H", "15R", "9R"):
    print(f"  {name:3s}", " ".join(f"{v:8.4f}" for v in correlations(SPINS[name])))
print("Chosen couplings, meV per SiC pair")
for label, value in zip(("J1", "J2", "J3", "K"), J):
    print(f"  {label} = {value:.3f}")
print("Energy relative to E0, meV per SiC pair")
for name in ("3C", "2H", "4H", "6H"):
    print(f"  {name} = {energy[name]:.4f}")
print("Energy relative to 3C, meV per SiC pair")
for name in ("2H", "4H", "6H", "15R", "9R"):
    print(f"  {name} = {d[name]:.4f}")
print("Energy relative to 3C, hartree per SiC pair")
for name in ("2H", "4H", "6H"):
    print(f"  {name} = {d[name] / hartree_meV:.4e}")
print("Recovered J1, J2, J3 (meV):", " ".join(f"{v:.4f}" for v in recovered))
print(f"J1 + 2*J2 = {J[0] + 2 * J[1]:.3f} meV")
print(f"6H window: {3 * J[2]:.3f} to {-3 * J[2]:.3f} meV")
print(f"Lowest energy, spin periods 1-8:  {short_min:.4f} meV")
print(f"Lowest energy, spin periods 1-12: {long_min:.4f} meV")
print("Ground-state spins:", "".join("+" if s > 0 else "-" for s in max(minimizers)))
print("Alternative J1, J2, J3, K (meV):", " ".join(f"{v:.3f}" for v in J_alt))
print("Alternative 2H, 4H, 6H minus 3C (meV):",
      " ".join(f"{d_alt[p]:.4f}" for p in ("2H", "4H", "6H")))
print(f"Alternative 9R minus 3C = {d_alt['9R']:.4f} meV")
print(f"Shift of 9R = {d_alt['9R'] - d['9R']:.4f} meV")
print("Atomistic pair-force test (arbitrary energy unit)")
print("  J1, J2, J3, K =", " ".join(f"{v:.5f}" for v in atom_J))
print(f"  K/J3 = {atom_J[3] / atom_J[2]:.4f} (dimensionless)")
print(f"  spin strings tested = {tested}")
print(f"  largest prediction error = {max_error:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Spin averages c1, c2, c3, k (dimensionless)
  3C    1.0000   1.0000   1.0000   1.0000
  2H   -1.0000   1.0000  -1.0000   1.0000
  4H    0.0000  -1.0000   0.0000   1.0000
  6H    0.3333  -0.3333  -1.0000  -0.3333
  15R   0.2000  -0.6000  -0.6000   0.2000
  9R   -0.3333  -0.3333   1.0000  -0.3333
Chosen couplings, meV per SiC pair
  J1 = 5.000
  J2 = -3.000
  J3 = -0.500
  K = 0.000
Energy relative to E0, meV per SiC pair
  3C = -1.5000
  2H = 7.5000
  4H = -3.0000
  6H = -3.1667
Energy relative to 3C, meV per SiC pair
  2H = 9.0000
  4H = -1.5000
  6H = -1.6667
  15R = -1.6000
  9R = 2.6667
Energy relative to 3C, hartree per SiC pair
  2H = 3.3074e-04
  4H = -5.5124e-05
  6H = -6.1249e-05
Recovered J1, J2, J3 (meV): 5.0000 -3.0000 -0.5000
J1 + 2*J2 = -1.000 meV
6H window: -1.500 to 1.500 meV
Lowest energy, spin periods 1-8:  -3.1667 meV
Lowest energy, spin periods 1-12: -3.1667 meV
Ground-state spins: +++---
Alternative J1, J2, J3, K (meV): 5.250 -3.000 -0.750 0.250
Alternative 2H, 4H, 6H minus 3C (meV): 9.0000 -1.5000 -1.6667
Alternative 9R minus 3C = 3.3333 meV
Shift of 9R = 0.6667 meV
Atomistic pair-force test (arbitrary energy unit)
  J1, J2, J3, K = 1.67610 -0.13923 -0.00281 0.00843
  K/J3 = -3.0000 (dimensionless)
  spin strings tested = 510
  largest prediction error = 1.4e-14
ALL CHECKS PASSED
```
